# Equilibrium Spectrum and Relaxation of Surfaces under Conserved and Edwards-Wilkinson Dynamics: a program that tests the result

```python
"""
RESULT UNDER TEST
A surface h(r,t) with energy (gamma/2) * integral |grad h|^2 has the equilibrium
spectrum S(q) = kT/(gamma q^2) both for conserved dynamics (surface diffusion,
relaxation rate K q^4) and for Edwards-Wilkinson dynamics (exchange with a
vapour, relaxation rate nu q^2).
Symbols: gamma stiffness, Omega atomic volume, J = D_s n_s (adatom diffusivity
times adatom density), Phi vapour flux, K = J Omega^2 gamma/kT,
nu = Phi Omega^2 gamma/kT, Lambda largest wavenumber, W rms roughness.
Units of the example: nm, s, eV, K.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm, null_space, solve_continuous_lyapunov
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import expm_multiply
from scipy.special import exp1


def close(value, target, tolerance):
    return np.allclose(value, target, rtol=tolerance, atol=0)


# ---------------------------------------------------------------------------
# Microscopic master equation: four columns of integer height on a ring.
# An atom leaves a column at a rate exp[(E(h) - E(h with atom removed))/kT];
# it lands on a neighbour (hop) or is lost (leave); atoms also arrive.
# eps = stiffness energy / kT. States differing by a uniform shift are merged.
# ---------------------------------------------------------------------------
def ring_model(eps):
    cut = 11.0                                # largest energy kept, in kT
    reach = int(np.ceil(np.sqrt(2 * cut / eps))) + 3
    axis = np.arange(-reach, reach + 1)
    rel = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1)
    heights = np.vstack([np.zeros((1, rel.shape[1]), int), rel])

    def energy(h):
        return 0.5 * eps * np.sum((h - np.roll(h, -1, axis=0)) ** 2, axis=0)

    keep = energy(heights) < cut
    label = -np.ones(rel.shape[1], int)
    label[keep] = np.arange(keep.sum())
    label = label.reshape(3 * (len(axis),))
    heights = heights[:, keep]
    count = heights.shape[1]
    weight = np.exp(-energy(heights))
    weight /= weight.sum()

    def generator(hop, arrive, leave):
        rows, cols, vals = [], [], []

        def add(change, rate):
            new = heights + change[:, None]
            r = new[1:] - new[0] + reach
            target = label[r[0], r[1], r[2]]
            ok = target >= 0
            source = np.arange(count)[ok]
            rows.extend([target[ok], source])
            cols.extend([source, source])
            vals.extend([rate[ok], -rate[ok]])

        unit = np.eye(4, dtype=int)
        for i in range(4):
            detach = np.exp(energy(heights) - energy(heights - unit[i][:, None]))
            if hop > 0:
                for j in ((i + 1) % 4, (i - 1) % 4):
                    add(unit[j] - unit[i], hop * detach)
            if leave > 0:
                add(-unit[i], leave * detach)
            if arrive > 0:
                add(unit[i], arrive * np.ones(count))
        return coo_matrix((np.concatenate(vals),
                           (np.concatenate(rows), np.concatenate(cols))),
                          shape=(count, count)).tocsr()

    # normalized real modes with lattice k^2 = 2 and k^2 = 4
    modes = [(heights[0] - heights[2]) / np.sqrt(2),
             (heights[0] - heights[1] + heights[2] - heights[3]) / 2]
    k2 = [2.0, 4.0]
    conserved = generator(1.0, 0.0, 0.0)
    vapour = generator(0.0, 1.0, 1.0)
    stationarity = max(np.abs(conserved @ weight).max(),
                       np.abs(vapour @ weight).max()) / weight.max()
    equilibrium = [eps * k * np.sum(weight * m**2) for k, m in zip(k2, modes)]
    rates = []
    for gen, power in ((conserved, 2), (vapour, 1)):
        for k, m in zip(k2, modes):
            t = 1 / (eps * k**power)          # only sets the observation time
            later = expm_multiply(gen * t, m * weight)
            rates.append(-np.log(np.sum(m * later) / np.sum(m**2 * weight))
                         / (t * eps))
    driven = generator(0.25, 0.0, 1.0)        # hopping plus loss into vacuum
    dt = 0.9 / np.abs(driven.diagonal()).max()
    p = weight.copy()
    for _ in range(int(2 / eps / dt)):
        p = p + dt * (driven @ p)
    vacuum = [eps * k * np.sum(p * m**2) for k, m in zip(k2, modes)]
    return stationarity, np.array(equilibrium), np.array(rates), np.array(vacuum)


def driven_factor(hop_term, flux_in, flux_out):
    """S(q) divided by kT/(gamma q^2); hop_term = J q^2."""
    return (hop_term + 0.5 * (flux_in + flux_out)) / (hop_term + flux_out)


coarse, fine = ring_model(0.10), ring_model(0.05)
micro_rates = 2 * fine[2] - coarse[2]         # removes the error linear in eps
micro_vacuum = 2 * fine[3] - coarse[3]
assert max(coarse[0], fine[0]) < 1e-10        # same stationary state for both
assert close(fine[1], 1.0, 5e-3)              # limited by the energy cut
assert close(micro_rates, [4, 16, 2, 4], 0.03)   # k^4, k^4, k^2, k^2
vacuum_theory = np.array([driven_factor(0.25 * k, 0, 1) for k in (2.0, 4.0)])
assert close(micro_vacuum, vacuum_theory, 0.03)
exponent_conserved = np.log(micro_rates[1] / micro_rates[0]) / np.log(np.sqrt(2))
exponent_vapour = np.log(micro_rates[3] / micro_rates[2]) / np.log(np.sqrt(2))

# ---------------------------------------------------------------------------
# Langevin equations in real space on an 8 x 8 periodic lattice (kT = 1)
# ---------------------------------------------------------------------------
side = 8
one = np.eye(side)
diff = np.roll(one, 1, axis=0) - one
grad_x, grad_y = np.kron(diff, one), np.kron(one, diff)
basis = null_space(np.ones((1, side**2)))     # removes the uniform mode
minus_lap = basis.T @ (grad_x.T @ grad_x + grad_y.T @ grad_y) @ basis
aniso = basis.T @ (grad_x.T @ grad_x + 2 * grad_y.T @ grad_y) @ basis
identity = np.eye(side**2 - 1)


def covariance(mobility, stiffness, noise):
    return solve_continuous_lyapunov(-mobility @ stiffness, -2 * noise)


x, y = np.meshgrid(np.arange(side), np.arange(side), indexing="ij")
wave = np.cos(2 * np.pi * (x + 2 * y) / side).ravel()
wave = basis.T @ (wave / np.linalg.norm(wave))
k2_wave = 4 * np.sin(np.pi / side) ** 2 + 4 * np.sin(2 * np.pi / side) ** 2
cov_conserved = covariance(minus_lap, minus_lap, minus_lap)
cov_ew = covariance(identity, minus_lap, identity)
cov_wrong = covariance(minus_lap, minus_lap, identity)
lattice_s = [wave @ c @ wave for c in (cov_conserved, cov_ew, cov_wrong)]
assert close(lattice_s, [1 / k2_wave, 1 / k2_wave, 1 / k2_wave**2], 1e-8)
for mobility in (minus_lap, identity):        # anisotropic stiffness
    assert np.allclose(covariance(mobility, aniso, mobility),
                       np.linalg.inv(aniso), atol=1e-8)
t_flat = 0.1                                  # growth of roughness from flat
for mobility, power in ((minus_lap, 2), (identity, 1)):
    drift = -mobility @ minus_lap
    block = expm(t_flat * np.block([[drift, 2 * mobility],
                                    [np.zeros_like(drift), -drift.T]]))
    n = len(drift)
    cov_t = block[:n, n:] @ block[:n, :n].T
    assert close(wave @ cov_t @ wave,
                 (1 - np.exp(-2 * k2_wave**power * t_flat)) / k2_wave, 1e-7)

# ---------------------------------------------------------------------------
# Example: rough typical values for silicon annealed in hydrogen.
# The vapour counted here is atomic Si in free flight. Hydrides are left out;
# near atmospheric pressure SiH2 alone carries far more silicon, which can
# speed up the exchange and bring the crossover down to about 12-31 um.
# ---------------------------------------------------------------------------
temperature = 1370.0                          # K
kT = sc.k * temperature / sc.e                # eV
gamma = 6.0                                   # eV/nm^2
omega = 0.02                                  # nm^3
layer = 0.14                                  # nm
diffusivity = 1e9                             # nm^2/s
density = 0.05                                # 1/nm^2
exchange_length = 2.0                         # nm
pressure_torr = 3e-7
growth_flux = 7.0                             # atoms/(nm^2 s)
lam_min, lam_max = 2.0, 1000.0                # nm
cutoff = 2 * np.pi / lam_min
J = diffusivity * density
K = J * omega**2 * gamma / kT
mass = 28.0855 * sc.atomic_mass
pressure = pressure_torr * sc.torr
phi = pressure / np.sqrt(2 * np.pi * mass * sc.k * temperature) * 1e-18
nu = phi * omega**2 * gamma / kT
s0 = kT / gamma                               # nm^2

# vapour flux from the Maxwell distribution of velocities
half_range = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert close(phi, 1e-18 * pressure / (sc.k * temperature)
             * np.sqrt(sc.k * temperature / mass) * half_range, 1e-8)


def ein(z):
    return np.log(z) + np.euler_gamma + exp1(z)


def w2_conserved(time):
    return s0 / (8 * np.pi) * ein(2 * K * cutoff**4 * time)


def w2_vapour(time):
    return s0 / (4 * np.pi) * ein(2 * nu * cutoff**2 * time)


def w2_band(q_low, q_high):
    return s0 / (2 * np.pi) * np.log(q_high / q_low)


# explicit sums over the modes of an 800 nm periodic square
box = 800.0
n_max = int(round(cutoff * box / (2 * np.pi)))
n_axis = np.arange(-n_max, n_max + 1)
q2 = (2 * np.pi / box) ** 2 * (n_axis[:, None] ** 2 + n_axis[None, :] ** 2)
q2 = q2[(q2 > 0) & (q2 <= cutoff**2 * (1 + 1e-12))]
t_c, t_v = 20.0**4 / (2 * K), 20.0**2 / (2 * nu)
sum_c = np.sum(s0 / q2 * (1 - np.exp(-2 * K * q2**2 * t_c))) / box**2
sum_v = np.sum(s0 / q2 * (1 - np.exp(-2 * nu * q2 * t_v))) / box**2
assert close(sum_c, w2_conserved(t_c), 5e-3)
assert close(sum_v, w2_vapour(t_v), 5e-3)
q_test = 2 * np.pi / 50.0
w2_sum = np.sum(s0 / q2[q2 >= q_test**2]) / box**2
assert close(w2_sum, w2_band(q_test, cutoff), 1e-2)
slope = np.sqrt(s0 * cutoff**2 / (4 * np.pi))
mu_rms = omega * gamma / kT * np.sqrt(s0 * cutoff**4 / (8 * np.pi))
assert close(slope**2, np.sum(q2 * s0 / q2) / box**2, 5e-3)
assert close(mu_rms**2, (omega * gamma / kT) ** 2
             * np.sum(q2**2 * s0 / q2) / box**2, 5e-3)

# lattice pinning: average of cos(2 pi h/layer) falls as (q_low/cutoff)^pin.
# pin varies as 1/gamma and falls to 2 near gamma = 9.5 eV/nm^2. The reported
# roughening temperature of Si(001) suggests about 11 eV/nm^2, where pinning is
# relevant, so pin > 2 holds for the assumed gamma, not for silicon in general.
pin = np.pi * kT / (gamma * layer**2)
sigma = np.sqrt(w2_sum)
h_axis = np.linspace(-9 * sigma, 9 * sigma, 20001)
gauss = np.exp(-h_axis**2 / (2 * sigma**2))
pin_average = np.sum(gauss * np.cos(2 * np.pi * h_axis / layer)) / np.sum(gauss)
assert close(np.log(pin_average) / np.log(q_test / cutoff), pin, 1e-2)
assert pin > 2

# adatom density and height as two coupled fields: slow eigenvalue
q100 = 2 * np.pi / 100.0
attach = diffusivity / exchange_length**2
source = density * omega * gamma * q100**2 / kT
coupled = np.array([[-diffusivity * q100**2 - attach, attach * source],
                    [omega * attach, -omega * attach * source]])
slow = np.min(np.abs(np.linalg.eigvals(coupled)))
step_slowing = 1 + (q100 * exchange_length) ** 2
assert close(slow, K * q100**4 / step_slowing, 1e-4)

# stiffness doubled along one axis: angular average of the spectrum
angular = quad(lambda a: 1 / (np.cos(a)**2 + 2 * np.sin(a)**2),
               0, 2 * np.pi)[0] / (2 * np.pi)
assert close(angular, 1 / np.sqrt(2), 1e-8)

print("MICROSCOPIC RING (dimensionless, extrapolated)")
print(f"conserved rates at k^2=2, 4: {micro_rates[0]:.3f}, {micro_rates[1]:.3f}")
print(f"vapour rates at k^2=2, 4: {micro_rates[2]:.3f}, {micro_rates[3]:.3f}")
print(f"rate exponents, conserved and vapour: {exponent_conserved:.3f}, {exponent_vapour:.3f}")
print(f"equilibrium S*eps*k^2 at k^2=2, 4: {fine[1][0]:.4f}, {fine[1][1]:.4f}")
print(f"vacuum-loss S*eps*k^2, ring: {micro_vacuum[0]:.3f}, {micro_vacuum[1]:.3f}")
print(f"vacuum-loss S*eps*k^2, formula: {vacuum_theory[0]:.3f}, {vacuum_theory[1]:.3f}")
print("LANGEVIN LATTICE 8x8 (dimensionless)")
print(f"k^2 of the test mode: {k2_wave:.4f}")
print(f"S conserved, EW, wrong noise: {lattice_s[0]:.4f}, {lattice_s[1]:.4f}, {lattice_s[2]:.4f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"stiffness: {gamma:.1f} eV/nm^2 = {gamma * sc.e * 1e18:.2f} J/m^2")
print(f"atomic volume: {omega:.3f} nm^3; layer height: {layer:.2f} nm")
print(f"adatom diffusivity: {diffusivity:.1e} nm^2/s; density: {density:.2f} nm^-2")
print(f"vapour pressure: {pressure_torr:.1e} Torr; growth flux: {growth_flux:.1f} nm^-2 s^-1")
print(f"step exchange length: {exchange_length:.1f} nm")
print(f"wavelength band: {lam_min:.0f} to {lam_max:.0f} nm; cutoff: {cutoff:.4f} nm^-1")
print("EXAMPLE RESULTS")
print(f"J = D_s n_s: {J:.2e} s^-1; kT/gamma: {s0:.5f} nm^2")
print(f"K: {K:.3e} nm^4/s; vapour flux: {phi:.3f} nm^-2 s^-1; nu: {nu:.3e} nm^2/s")
w_eq = np.sqrt(w2_band(2 * np.pi / lam_max, cutoff))
print(f"equilibrium rms roughness in the band: {w_eq:.4f} nm")
for lam in (100.0, 1000.0, 10000.0):
    q = 2 * np.pi / lam
    print(f"wavelength {lam:.0f} nm: S_eq {s0 / q**2:.3e} nm^4, "
          f"1/(K q^4) {1 / (K * q**4):.3e} s, 1/(nu q^2) {1 / (nu * q**2):.3e} s")
for time in (1.0, 600.0):
    print(f"from flat, {time:.0f} s: W conserved {np.sqrt(w2_conserved(time)):.4f} nm, "
          f"W vapour only {np.sqrt(w2_vapour(time)):.4f} nm")
print(f"wavelength 2 pi (2Kt)^(1/4) at 600 s: {2 * np.pi * (1200 * K)**0.25:.0f} nm")
print("NEGLECTED EFFECTS")
print(f"wavelength of equal K q^4 and nu q^2, atomic Si vapour only: {2e-3 * np.pi * np.sqrt(J / phi):.1f} um")
for lam in (1000.0, 10000.0):
    hop_term = J * (2 * np.pi / lam) ** 2
    print(f"S/S_eq at {lam:.0f} nm: growth {driven_factor(hop_term, growth_flux, phi):.4f}, "
          f"vacuum {driven_factor(hop_term, 0, phi):.4f}")
print(f"rms thermal slope up to the cutoff: {slope:.3f}")
print(f"rms chemical potential / kT up to the cutoff: {mu_rms:.3f}")
print(f"adatom storage K q^2/D_s at the cutoff: {K * cutoff**2 / diffusivity:.4f}")
print(f"slowing by step exchange at 100 nm: factor {step_slowing:.4f}")
print(f"W if one stiffness is doubled: {w_eq * np.sqrt(angular):.4f} nm")
print(f"pinning exponent for the assumed stiffness, not settled for real Si (irrelevant above 2): {pin:.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
MICROSCOPIC RING (dimensionless, extrapolated)
conserved rates at k^2=2, 4: 4.002, 16.014
vapour rates at k^2=2, 4: 2.000, 4.003
rate exponents, conserved and vapour: 4.001, 2.002
equilibrium S*eps*k^2 at k^2=2, 4: 0.9995, 0.9995
vacuum-loss S*eps*k^2, ring: 0.667, 0.750
vacuum-loss S*eps*k^2, formula: 0.667, 0.750
LANGEVIN LATTICE 8x8 (dimensionless)
k^2 of the test mode: 2.5858
S conserved, EW, wrong noise: 0.3867, 0.3867, 0.1496
EXAMPLE INPUTS (rough typical values)
temperature: 1370 K; kT: 0.1181 eV
stiffness: 6.0 eV/nm^2 = 0.96 J/m^2
atomic volume: 0.020 nm^3; layer height: 0.14 nm
adatom diffusivity: 1.0e+09 nm^2/s; density: 0.05 nm^-2
vapour pressure: 3.0e-07 Torr; growth flux: 7.0 nm^-2 s^-1
step exchange length: 2.0 nm
wavelength band: 2 to 1000 nm; cutoff: 3.1416 nm^-1
EXAMPLE RESULTS
J = D_s n_s: 5.00e+07 s^-1; kT/gamma: 0.01968 nm^2
K: 1.016e+06 nm^4/s; vapour flux: 0.537 nm^-2 s^-1; nu: 1.092e-02 nm^2/s
equilibrium rms roughness in the band: 0.1395 nm
wavelength 100 nm: S_eq 4.984e+00 nm^4, 1/(K q^4) 6.312e-02 s, 1/(nu q^2) 2.319e+04 s
wavelength 1000 nm: S_eq 4.984e+02 nm^4, 1/(K q^4) 6.312e+02 s, 1/(nu q^2) 2.319e+06 s
wavelength 10000 nm: S_eq 4.984e+04 nm^4, 1/(K q^4) 6.312e+06 s, 1/(nu q^2) 2.319e+08 s
from flat, 1 s: W conserved 0.1241 nm, W vapour only 0.0179 nm
from flat, 600 s: W conserved 0.1429 nm, W vapour only 0.0923 nm
wavelength 2 pi (2Kt)^(1/4) at 600 s: 1174 nm
NEGLECTED EFFECTS
wavelength of equal K q^4 and nu q^2, atomic Si vapour only: 60.6 um
S/S_eq at 1000 nm: growth 1.0016, vacuum 0.9999
S/S_eq at 10000 nm: growth 1.1594, vacuum 0.9868
rms thermal slope up to the cutoff: 0.124
rms chemical potential / kT up to the cutoff: 0.281
adatom storage K q^2/D_s at the cutoff: 0.0100
slowing by step exchange at 100 nm: factor 1.0158
W if one stiffness is doubled: 0.1173 nm
pinning exponent for the assumed stiffness, not settled for real Si (irrelevant above 2): 3.154
ALL CHECKS PASSED
```
